# Hall density of thin films with a conducting surface layer: a numerical check

```python
"""Hall effect of a film with a conducting surface accumulation layer.

Result under test: with interior density n_b, mobility mu_b, thickness d and
surface sheet density N_s, mobility mu_s, the Hall sheet density is
    n_H = (n_b d mu_b + N_s mu_s)^2 / (n_b d mu_b^2 + N_s mu_s^2),
so n_H/d is not n_b. But A = G/e and C = A*mu_H are linear in d
(G sheet conductance, mu_H = G/(e n_H) Hall mobility), and
    n_b = slope_A^2/slope_C,  N_s = intercept_A^2/intercept_C.
Units: cm, V, s, tesla for transport; SI for electrostatics.
Parameters are round values in the rough regime of In2O3 films.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, expit, gamma

e = const.e
NM = 1e-7                                  # one nm in cm
n_b, mu_b = 2e17, 150.0                    # cm^-3, cm^2/Vs
N_s, mu_s = 1e13, 50.0                     # cm^-2, cm^2/Vs
temperature, mass_ratio, eps_r = 300.0, 0.2, 9.0
thickness = np.array([50., 100., 200., 400., 800.])   # nm
LOW, USUAL = 0.01, 0.5                     # magnetic fields, T


def hall_bar(sheets, mobilities, field=USUAL):
    """Force balance v = -mu (E + v x B) per layer, total J_y = 0."""
    sheets = np.asarray(sheets, float)
    mob = np.asarray(mobilities, float)
    turn = mob * 1e-4 * field
    balance = np.empty((len(mob), 2, 2))
    balance[:, 0, 0] = balance[:, 1, 1] = 1.0
    balance[:, 0, 1], balance[:, 1, 0] = turn, -turn
    weight = (e * sheets * mob)[:, None, None]
    rho = np.linalg.inv((weight * np.linalg.inv(balance)).sum(axis=0))
    return 1 / rho[0, 0], field * 1e-4 / (e * abs(rho[1, 0]))


def two_layer(d, surface_mobility=mu_s):
    return [n_b * d * NM, N_s], [mu_b, surface_mobility]


def series(film, field=USUAL):
    return np.array([hall_bar(*film(d), field) for d in thickness]).T


def lines(d, G, nH):
    A = G / e
    C = A**2 / nH
    return (np.polyfit(d * NM, A, 1, w=1 / A),
            np.polyfit(d * NM, C, 1, w=1 / C))


def separate(d, G, nH):
    (a1, a0), (c1, c0) = lines(d, G, nH)
    return np.array([a1**2 / c1, c1 / a1, a0**2 / c0, c0 / a0])


truth = np.array([n_b, mu_b, N_s, mu_s])
G, nH = series(two_layer)
A = G / e
mu_H = A / nH

# Closed formula against the force-balance solution
B_sheet = n_b * thickness * NM
formula = (B_sheet*mu_b + N_s*mu_s)**2 / (B_sheet*mu_b**2 + N_s*mu_s**2)
assert np.allclose(nH, formula, rtol=1e-3)
# Control: without the surface layer the naive division is right
bare = np.array([hall_bar([n_b*d*NM], [mu_b])[1] for d in thickness])
assert np.allclose(bare / (thickness * NM), n_b, rtol=1e-9)

# Potential in the cross-section: do the layers share one transverse field?
columns, dy, dz = 100, 20 * NM, 10 * NM
density = np.r_[N_s / dz, np.full(10, n_b)]
mob_rows = np.r_[mu_s, np.full(10, mu_b)]
s1, s2 = density * mob_rows, density * mob_rows**2
Dy = np.diff(np.eye(columns), axis=0)
Dz = np.diff(np.eye(11), axis=0)
between = 2 * s1[1:] * s1[:-1] / (s1[1:] + s1[:-1])
matrix = (np.kron(np.diag(s1), Dy.T @ Dy) * dz / dy
          + np.kron(Dz.T @ np.diag(between) @ Dz, np.eye(columns)) * dy / dz)
matrix[0, 0] *= 2                          # fixes the zero of potential
source = np.kron(s2, Dy.T @ np.ones(columns - 1)) * dz
potential = np.linalg.solve(matrix, source).reshape(11, columns)
mid_slope = (potential[:, 50] - potential[:, 49]) / dy
assert np.allclose(mid_slope, mu_H[1], rtol=1e-3)
cross = (s2 - s1 * mid_slope) * dz
assert cross[0] < 0 < cross[1:].sum()
assert abs(cross.sum()) < 1e-3 * abs(cross[0])
circulating = abs(cross[0]) * USUAL * 1e-4 / (s1.sum() * dz)

# Separation by thickness, with five films and with only two
found = separate(thickness, G, nH)
assert np.allclose(found, truth, rtol=2e-3)
pair = [1, 4]
found_pair = separate(thickness[pair], G[pair], nH[pair])
assert np.allclose(found_pair, truth, rtol=2e-3)
naive_slope, naive_cut = np.polyfit(thickness * NM, nH, 1)
assert abs(naive_cut / N_s - 1) > 0.1
equal = series(lambda d: two_layer(d, mu_b))
assert np.allclose(np.polyfit(thickness*NM, equal[1], 1), [n_b, N_s], rtol=1e-6)

# Thick-film limit, minimum, and the fast-surface case
ratio = mu_s / mu_b


def sheet_hall(d, surface_mobility=mu_s):
    return hall_bar(*two_layer(d, surface_mobility), LOW)[1]


limit_cut = N_s * ratio * (2 - ratio)
assert np.isclose(sheet_hall(1e5) - n_b * 1e5 * NM, limit_cut, rtol=1e-2)
lowest = minimize_scalar(lambda d: sheet_hall(d) / N_s, bounds=(5, 300),
                         method="bounded", options={"xatol": 1e-4})
assert np.isclose(lowest.x, N_s*ratio*(1 - 2*ratio)/n_b/NM, rtol=2e-3)
assert np.isclose(lowest.fun, 4 * ratio * (1 - ratio), rtol=1e-4)
d_ten = brentq(lambda d: sheet_hall(d) / (n_b * d * NM) - 1.1, 200, 1e5)
mu_fast = 450.0
fast = mu_fast / mu_b
d_cross = brentq(lambda d: sheet_hall(d, mu_fast)/(n_b*d*NM) - 1, 500, 5000)
assert np.isclose(d_cross, N_s * fast / (n_b * (fast - 2)) / NM, rtol=1e-3)
fast_apparent = sheet_hall(5000.0, mu_fast) / (5000 * NM)
assert fast_apparent < n_b

# Accumulation profile: Poisson equation with Fermi-Dirac statistics
mass = mass_ratio * const.m_e
eps = eps_r * const.epsilon_0
kT = const.k * temperature
vt = kT / e
Nc = 2 * (mass * kT / (2 * np.pi * const.hbar**2))**1.5
root_energy = np.linspace(0, 9, 901)


def carriers(eta):
    eta = np.atleast_1d(eta)[:, None]
    integrand = root_energy**2 * expit(eta - root_energy**2)
    return Nc * 4 / np.sqrt(np.pi) * trapezoid(integrand, root_energy, axis=1)


eta_b = brentq(lambda x: carriers(x)[0] / (n_b * 1e6) - 1, -15, 5)


def bending(top):
    pot = np.geomspace(1e-5, top, 3000)
    extra = carriers(eta_b + pot / vt) - n_b * 1e6
    area = extra[0]*pot[0]/2 + cumulative_trapezoid(extra, pot, initial=0)
    return pot, extra, np.sqrt(2 * e * area / eps)


surface_field = e * N_s * 1e4 / eps
pot, extra, efield = bending(1.0)
surface_pot = np.interp(surface_field, efield, pot)
pot, extra, efield = bending(surface_pot)
depth = -cumulative_trapezoid(1 / efield[::-1], pot[::-1], initial=0) * 1e9
stored = cumulative_trapezoid(extra[::-1], depth * 1e-9, initial=0) * 1e-4
assert np.isclose(stored[-1], N_s, rtol=5e-3)
depth90 = np.interp(0.9 * N_s, stored, depth)
debye = np.sqrt(eps * vt / (e * n_b * 1e6)) * 1e9


def profile_result(step):
    """Mobility mu_s down to depth step (nm), mu_b below it."""
    def film(d):
        edges = np.linspace(0, d, int(round(d / 0.1)) + 1)
        sheets = np.diff(np.interp(edges, depth, stored)) + n_b * 0.1 * NM
        centres = (edges[1:] + edges[:-1]) / 2
        return sheets, np.where(centres < step, mu_s, mu_b)
    result = separate(thickness, *series(film))
    inside = np.interp(step, depth, stored)
    outside = stored[-1] - inside
    m1, m2 = [inside * mu_s**k + outside * mu_b**k
              - n_b * step * NM * (mu_b**k - mu_s**k) for k in (1, 2)]
    assert np.allclose(result[2:], [m1**2 / m2, m2 / m1], rtol=1e-2)
    assert np.allclose(result[:2], truth[:2], rtol=1e-2)
    return result


prof5, prof10 = profile_result(5.0), profile_result(10.0)


# Hall factor: electrons of different energy act as parallel conductors
def energy_groups(eta, power):
    y = root_energy[1:]
    x = y**2
    weight = x**1.5 * expit(x - eta) * expit(eta - x) * 2 * y
    weight /= weight.sum()
    tau = x**power
    return weight, mu_b * tau / (weight * tau).sum()


def hall_factor(eta, power):
    weight, mob = energy_groups(eta, power)
    return n_b / hall_bar(n_b * weight, mob, LOW)[1]


for power in (-0.5, 1.5):
    known = gamma(2.5 + 2*power) * gamma(2.5) / gamma(2.5 + power)**2
    assert np.isclose(hall_factor(-12.0, power), known, rtol=2e-3)
r_phonon, r_ion = hall_factor(eta_b, -0.5), hall_factor(eta_b, 1.5)
group_w, group_mu = energy_groups(eta_b, 1.5)
with_factor = separate(thickness, *series(
    lambda d: (np.r_[n_b * d * NM * group_w, N_s], np.r_[group_mu, mu_s]), LOW))
assert np.allclose(with_factor, [n_b/r_ion, mu_b*r_ion, N_s, mu_s], rtol=5e-3)

# Other neglected effects
one_tesla = np.max(np.abs(series(two_layer, 1.0)[1]
                          / series(two_layer, LOW)[1] - 1))
free_path = np.sqrt(3 * kT / mass) * mu_b * 1e-4 * mass / e * 1e9
thin_scatter = separate(thickness, *series(lambda d: (
    [n_b*d*NM, N_s], [mu_b / (1 + 3*free_path/(8*d)), mu_s])))
assert np.isclose(thin_scatter[0], n_b, rtol=2e-2)
offset = separate(thickness + 5.0, G, nH)
assert np.isclose(offset[0], n_b, rtol=2e-3)
back_N, back_mu = 3e12, 100.0
back = separate(thickness, *series(lambda d: (
    [n_b*d*NM, N_s, back_N], [mu_b, mu_s, back_mu])))
assert np.isclose(back[0], n_b, rtol=2e-3) and back[2] < N_s + back_N
rng = np.random.default_rng(1)
trials = np.array([separate(thickness, G * (1 + 0.01*rng.normal(size=5)),
                            nH * (1 + 0.01*rng.normal(size=5)))
                   for _ in range(2000)])
assert np.allclose(np.median(trials, axis=0), truth, rtol=0.03)
scatter = 100 * trials.std(axis=0) / truth
half_force = e * surface_field / 2
subband = (-ai_zeros(1)[0][0] * (const.hbar**2 / (2*mass))**(1/3)
           * half_force**(2/3))
subband_depth = 2 * subband / (3 * half_force) * 1e9


def show(label, r):
    print(f"{label}: n_b {r[0]/1e17:.3f}e17 cm^-3, mu_b {r[1]:.1f},"
          f" N_s {r[2]/1e13:.3f}e13 cm^-2, mu_s {r[3]:.1f} cm2/Vs")


show("Input", truth)
print(f"T {temperature:.0f} K, m*/m_e {mass_ratio}, eps_r {eps_r}, B {USUAL} T")
print("A in 1e14 /(V s), C in 1e16 cm2/(V s)^2")
print("d nm | G uS | n_H 1e12 cm^-2 | mu_H cm2/Vs | n_H/d 1e17 cm^-3 |"
      " over n_b | A | C")
for i, d in enumerate(thickness):
    app = nH[i] / (d * NM)
    print(f"{d:.0f} | {G[i]*1e6:.1f} | {nH[i]/1e12:.2f} | {mu_H[i]:.1f} | "
          f"{app/1e17:.2f} | {app/n_b:.2f} | {A[i]/1e14:.2f} | "
          f"{A[i]*mu_H[i]/1e16:.2f}")
(a1, a0), (c1, c0) = lines(thickness, G, nH)
print(f"A line: slope {a1/1e19:.3f}e19 /(cm V s), cut {a0/1e14:.3f}e14 /(V s)")
print(f"C line: slope {c1/1e21:.3f}e21 cm/(V s)^2,"
      f" cut {c0/1e16:.3f}e16 cm2/(V s)^2")
show("Separated, five films", found)
show("Separated, 100 and 800 nm", found_pair)
print(f"Straight line through n_H: slope {naive_slope/1e17:.3f}e17 cm^-3,"
      f" cut {naive_cut/1e13:.3f}e13 cm^-2")
print(f"Thick-film cut of n_H: {limit_cut/1e13:.3f}e13 cm^-2")
print(f"Minimum n_H: {lowest.fun*N_s/1e12:.2f}e12 cm^-2 at {lowest.x:.1f} nm")
print(f"Thickness where n_H/d is 10% too high: {d_ten/1000:.2f} um")
print(f"Surface mobility {mu_fast:.0f} cm2/Vs: n_H/d < n_b above"
      f" {d_cross:.0f} nm; at 5000 nm {fast_apparent/1e17:.2f}e17 cm^-3")
print(f"100 nm bulk: cross-section mu_H {mid_slope.mean():.2f} cm2/Vs")
print(f"Circulating / longitudinal current: {circulating:.2e}")
print(f"Surface field {surface_field/1e8:.2f} MV/cm,"
      f" band bending {surface_pot:.3f} eV")
print(f"Depth of 90% of excess {depth90:.2f} nm, Debye length {debye:.2f} nm")
print(f"Fermi level minus band edge: interior {eta_b*vt:.3f} eV,"
      f" surface {eta_b*vt+surface_pot:.3f} eV")
print(f"Triangular-well ground level {subband/e:.3f} eV,"
      f" mean depth {subband_depth:.2f} nm, kT {vt:.4f} eV")
show("Profile, mobility step at 5 nm", prof5)
show("Profile, mobility step at 10 nm", prof10)
print(f"Hall factor interior: acoustic phonon {r_phonon:.3f},"
      f" ionized impurity {r_ion:.3f}")
show("With ionized-impurity Hall factor", with_factor)
print(f"Largest change of n_H, 0.01 to 1 T: {100*one_tesla:.4f} %")
print(f"Interior mean free path {free_path:.2f} nm")
show("With thin-film surface scattering", thin_scatter)
show("Thickness read 5 nm too large", offset)
print(f"Back layer: {back_N/1e12:.0f}e12 cm^-2, {back_mu:.0f} cm2/Vs")
show("With back layer", back)
print("Spread from 1% noise in G and n_H (%): n_b {:.1f}, mu_b {:.1f},"
      " N_s {:.1f}, mu_s {:.1f}".format(*scatter))
print("all assertions hold")
```

It prints:

```
Input: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.000e13 cm^-2, mu_s 50.0 cm2/Vs
T 300 K, m*/m_e 0.2, eps_r 9.0, B 0.5 T
A in 1e14 /(V s), C in 1e16 cm2/(V s)^2
d nm | G uS | n_H 1e12 cm^-2 | mu_H cm2/Vs | n_H/d 1e17 cm^-3 | over n_b | A | C
50 | 104.1 | 8.89 | 73.1 | 17.79 | 8.89 | 6.50 | 4.75
100 | 128.2 | 9.14 | 87.5 | 9.14 | 4.57 | 8.00 | 7.00
200 | 176.2 | 10.52 | 104.5 | 5.26 | 2.63 | 11.00 | 11.50
400 | 272.4 | 14.10 | 120.6 | 3.52 | 1.76 | 17.00 | 20.50
800 | 464.6 | 21.84 | 132.8 | 2.73 | 1.37 | 29.00 | 38.50
A line: slope 3.000e19 /(cm V s), cut 5.000e14 /(V s)
C line: slope 4.500e21 cm/(V s)^2, cut 2.500e16 cm2/(V s)^2
Separated, five films: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.000e13 cm^-2, mu_s 50.0 cm2/Vs
Separated, 100 and 800 nm: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.000e13 cm^-2, mu_s 50.0 cm2/Vs
Straight line through n_H: slope 1.769e17 cm^-3, cut 0.741e13 cm^-2
Thick-film cut of n_H: 0.556e13 cm^-2
Minimum n_H: 8.89e12 cm^-2 at 55.6 nm
Thickness where n_H/d is 10% too high: 2.82 um
Surface mobility 450 cm2/Vs: n_H/d < n_b above 1500 nm; at 5000 nm 1.78e17 cm^-3
100 nm bulk: cross-section mu_H 87.50 cm2/Vs
Circulating / longitudinal current: 1.17e-03
Surface field 2.01 MV/cm, band bending 0.386 eV
Depth of 90% of excess 4.32 nm, Debye length 8.02 nm
Fermi level minus band edge: interior -0.062 eV, surface 0.325 eV
Triangular-well ground level 0.291 eV, mean depth 1.93 nm, kT 0.0259 eV
Profile, mobility step at 5 nm: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 0.834e13 cm^-2, mu_s 68.3 cm2/Vs
Profile, mobility step at 10 nm: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 0.983e13 cm^-2, mu_s 51.3 cm2/Vs
Hall factor interior: acoustic phonon 1.172, ionized impurity 1.908
With ionized-impurity Hall factor: n_b 1.048e17 cm^-3, mu_b 286.2, N_s 1.000e13 cm^-2, mu_s 50.0 cm2/Vs
Largest change of n_H, 0.01 to 1 T: 0.0031 %
Interior mean free path 4.45 nm
With thin-film surface scattering: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.040e13 cm^-2, mu_s 47.6 cm2/Vs
Thickness read 5 nm too large: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.034e13 cm^-2, mu_s 46.9 cm2/Vs
Back layer: 3e12 cm^-2, 100 cm2/Vs
With back layer: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.164e13 cm^-2, mu_s 68.7 cm2/Vs
Spread from 1% noise in G and n_H (%): n_b 1.0, mu_b 1.0, N_s 2.7, mu_s 3.5
all assertions hold
```
